# Nonradiative Carrier Capture from Static Electron-Phonon Coupling, part 2

A defect in a semiconductor captures a carrier from a band and gives the released energy to lattice vibrations. The carrier is in the band in charge state \(i\) and bound in \(f\). One effective vibration has angular frequency \(\Omega\) and mass-weighted coordinate \(Q\), in \(\mathrm{amu}^{1/2}\,\text{Å}\). The potential curves are

\[
U_i=\tfrac12\Omega^2(Q-Q_i)^2+\Delta E,\qquad
U_f=\tfrac12\Omega^2(Q-Q_f)^2 . \tag{4}
\]

Here \(Q_f=Q_i+\Delta Q\), the released energy is \(\Delta E=p\hbar\Omega\), and the relaxation energy is \(\lambda=\tfrac12\Omega^2\Delta Q^2=S\hbar\Omega\), with \(S\) the Huang-Rhys factor. With \(x=Q-Q_i\), the curves differ by

\[
U_i-U_f=\Delta E-\lambda+\Omega^2\Delta Q\,x, \tag{10}
\]

which vanishes at

\[
x_c=Q_c-Q_i=\frac{\lambda-\Delta E}{\Omega^2\Delta Q}
=\frac{\Delta Q(\lambda-\Delta E)}{2\lambda}. \tag{11}
\]

The real electronic states \(\psi_i\) and \(\psi_f\) are eigenstates at a reference geometry \(Q_0\), kept fixed as the nuclei move. Their coupling is \(W(Q-Q_0)\). By the crossing identity, it acts in the rate as the constant \(v=W(Q_c-Q_0)\).

For one carrier in a volume \(V\) and \(g\) equivalent final configurations, the capture coefficient is

\[
C=V\,g\,\frac{2\pi}{\hbar}\,W^2\,(Q_c-Q_0)^2\,\frac{F_p(T)}{\hbar\Omega}, \tag{1}
\]

with the vibrational weight

\[
F_p=e^{-S(2\bar n+1)}\left(\frac{\bar n+1}{\bar n}\right)^{p/2} I_p\!\left(2S\sqrt{\bar n(\bar n+1)}\right). \tag{2}
\]

Here \(\bar n=1/(e^{\hbar\Omega/kT}-1)\) is the thermal phonon number and \(I_p\) the modified Bessel function. The rate \(r\) for one configuration, with \(C=gVr\), is averaged over \(\Delta E\) in a window of width \(\hbar\Omega\). With \(N\) empty defects and \(n\) carriers per unit volume, \(CnN\) captures occur per unit volume and time. The weights have the generating function \(G(\theta)=\sum_pF_pe^{ip\theta}\):

\[
G(\theta)=\exp\!\left[-S(2\bar n+1)+S(\bar n+1)e^{i\theta}+S\bar n\,e^{-i\theta}\right]. \tag{13}
\]

The lattice of section 8 is cubic, with nearest-neighbour hopping \(-1\) and one site of energy \(-12\), whose energy depends on \(Q\). For large \(V\), \(W^2\propto1/V\). The final list includes earlier tests of the overlap slope \(W/\text{gap}\), the averaged rate, the crossing identity and this scaling.

## 9. The choice of reference geometry

The coupling \(W(Q-Q_0)\) seems to give a different answer for each \(Q_0\). Within the two-state model, with a coupling strictly linear in \(Q\), it does not, provided that \(W\) is recomputed with the reference.

Let \(h(Q)=W(Q-Q_0)\) be the off-diagonal element in the first basis, and let \(d(Q)=U_i-U_f\). Choose a second reference \(Q_1\) away from the crossing. To first order its electronic eigenstates are

\[
\psi_i'=\psi_i+\eta\psi_f,\qquad \psi_f'=\psi_f-\eta\psi_i,\qquad
\eta=\frac{h(Q_1)}{d(Q_1)} .
\]

The new off-diagonal element is, to first order in \(\eta\) and \(h\),

\[
h'(Q)=h(Q)-\eta U_i+\eta U_f=h(Q)-\eta\,d(Q). \tag{15}
\]

By (10), \(d(Q)\) is linear in \(Q\), so \(h'\) is linear too. It vanishes at \(Q_1\), as it must, and can be written \(W'(Q-Q_1)\). At the crossing \(d(Q_c)=0\), and (15) gives

\[
W'(Q_c-Q_1)=W(Q_c-Q_0).
\]

In this model the rate depends on the coupling at the crossing, which is the same for both references to this order. Outside the model the invariance is lost. A term \(B(Q-Q_0)^2\) in \(h\) gives \(W'(Q_c-Q_1)=h(Q_c)-B(Q_c-Q_1)^2\). Mixing with other band states also changes \(\psi_f\) as the reference moves: for the lattice of section 8 in the limit of large volume, with the site energy as \(Q\) and \(Q_c\) fixed where the bound state meets the band edge, \(Vv^2\) falls from 15.0 for a reference at \(-12\) to 9.5 for one at \(-5\). In a real calculation the spread of \(v\) over references measures the error of the linear model. Moving \(Q_0\) while keeping the old \(W\) changes \(v\), and that is an error.

## 10. Low and high temperature

As \(T\to0\), \(\bar n\to0\) and \(I_p(z)\to(z/2)^p/p!\). In (2) the powers of \(\bar n\) cancel:

\[
F_p\to e^{-S}\frac{S^p}{p!}. \tag{16}
\]

Capture then proceeds from the lowest vibrational level, and the rate stays finite as long as \(Q_c\ne Q_0\). Where the crossing lies well above the zero-point energy, as in the example below, this is tunnelling.

For high temperature, take the logarithm of (13):

\[
\ln G=S(\bar n+1)(e^{i\theta}-1)+S\bar n(e^{-i\theta}-1).
\]

The coefficient of \((i\theta)^k/k!\) is the \(k\)th cumulant of the number of emitted phonons. It equals \(S\) for odd \(k\) and \(S(2\bar n+1)\) for even \(k\). In units of energy the mean is therefore \(S\hbar\Omega=\lambda\), and the variance is

\[
\sigma^2=\lambda\hbar\Omega(2\bar n+1)\simeq2\lambda kT\qquad(\hbar\Omega\ll kT).
\]

At fixed \(\lambda\), \(\Delta E\) and \(T\), the third cumulant divided by \(\sigma^3\) and the fourth divided by \(\sigma^4\) fall as \((\hbar\Omega)^2\). The distribution approaches a Gaussian, and

\[
\frac{F_p}{\hbar\Omega}\to\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\!\left[-\frac{(\Delta E-\lambda)^2}{4\lambda kT}\right]. \tag{17}
\]

The exponent is a classical barrier divided by \(kT\). From (11), the height of the crossing above the initial minimum is

\[
E_b=\tfrac12\Omega^2x_c^2=\lambda\,\frac{(\lambda-\Delta E)^2}{4\lambda^2}
=\frac{(\lambda-\Delta E)^2}{4\lambda}. \tag{18}
\]

With \(\lambda\), \(\Delta E\) and \(T\) of the example below, the logarithm of the ratio of \(F_p/\hbar\Omega\), with \(F_p\) from (2), to the right-hand side of (17) was 0.0211 for a phonon energy of 8 meV and 0.0053 for 4 meV. The error falls by a factor of four when the quantum is halved. The variance exceeds \(2\lambda kT\) by the relative amount \((\hbar\Omega/kT)^2/12\), which is of the same order as the higher cumulants. At 8 meV this correction contributes about \(+0.034\), the third cumulant \(-0.014\) and the fourth \(+0.001\).

## 11. Worked example

Consider electron capture by a deep neutral acceptor in the regime of gallium oxide, Ga2O3. The parameters are round, rough values for a model and are not computed for a particular impurity:

- \(\hbar\Omega=40\) meV, \(\Delta E=0.8\) eV, hence \(p=20\);
- \(\Delta Q=3\ \mathrm{amu}^{1/2}\,\text{Å}\);
- \(W=0.005\ \mathrm{eV}/(\mathrm{amu}^{1/2}\,\text{Å})\) at \(Q_0=Q_f\);
- \(V=1.5\ \mathrm{nm}^3\), \(g=1\), and electron mass \(0.28\,m_e\).

**Energies.** With \(\hbar^2/(\mathrm{amu}\,\text{Å}^2)=4.18\) meV,

\[
S=\frac{\Delta Q^2\,\hbar\Omega}{2\times4.18\ \mathrm{meV}}
=\frac{9\times40}{8.36}\simeq43.1,\qquad
\lambda=43.06\times0.040=1.72\ \mathrm{eV}.
\]

At \(Q_f\) the filled level lies \(\Delta E+\lambda=2.52\) eV below the band edge, well separated from it. At \(Q_i\) it would lie \(\lambda-\Delta E=0.92\) eV above the edge, inside the conduction band. This is why \(W\) is evaluated at \(Q_f\).

**Coupling.** The crossing is at

\[
x_c=3\times\frac{0.922}{2\times1.722}=0.803\ \mathrm{amu}^{1/2}\,\text{Å},
\]

so \(|Q_c-Q_f|=2.197\) in the same unit, and \(|v|=0.005\times2.197=10.98\) meV. If, within the two-state model of section 9, the reference is moved to the midpoint \(Q_i+\Delta Q/2\), the recomputed slope is \(0.01576\ \mathrm{eV}/(\mathrm{amu}^{1/2}\,\text{Å})\) and the coupling at the crossing is again 10.98 meV. Keeping the old \(W\) there would multiply the rate by 0.10.

**Capture at 300 K.** Here \(\bar n=0.270\) and \(F_{20}=7.27\times10^{-4}\). A direct thermal sum of the squared linear matrix elements over 25 initial levels gives \(0.003506\ \mathrm{amu}\,\text{Å}^2\), equal to \((Q_c-Q_0)^2F_{20}\) to the digits printed. Then

\[
r=\frac{2\pi}{6.582\times10^{-16}\ \mathrm{eV\,s}}\,(0.01098\ \mathrm{eV})^2\,
\frac{7.27\times10^{-4}}{0.040\ \mathrm{eV}}\simeq2.1\times10^{10}\ \mathrm{s^{-1}},
\]

\[
C=1.5\times10^{-21}\ \mathrm{cm^3}\times2.1\times10^{10}\ \mathrm{s^{-1}}
\simeq3.1\times10^{-11}\ \mathrm{cm^3/s}.
\]

The mean thermal speed, \(\sqrt{8kT/\pi m}=2.0\times10^7\) cm/s, converts this to a cross-section of about \(1.5\times10^{-18}\ \mathrm{cm^2}\). For \(10^{16}\) empty traps per \(\mathrm{cm^3}\), the electron lifetime \(1/CN\) is 3.2 µs, as long as most traps stay empty.

**Temperature.** The model gives \(C=9.0\times10^{-12}\), \(3.1\times10^{-11}\), \(6.9\times10^{-11}\) and \(1.1\times10^{-10}\ \mathrm{cm^3/s}\) at 200, 300, 400 and 500 K, and \(1.7\times10^{-12}\ \mathrm{cm^3/s}\) in the limit of zero temperature. These values hold all model parameters fixed.

The classical barrier (18) is 0.123 eV. The slope of \(\ln C\) against \(-1/kT\) at 300 K is smaller, 0.076 eV. The prefactor \(T^{-1/2}\) in (17) explains \(kT/2=0.013\) eV of the difference. The rest is quantum. Part of the vibrational spread is zero-point motion, which does not shrink on cooling. A Gaussian with the exact variance would by itself give a slope of 0.063 eV; the non-Gaussian shape of the distribution raises it to 0.076 eV.

At 300 K the quantum rate is 1.6 times the classical one. In the Gaussian, the exact variance corresponds to replacing \(kT=25.9\) meV by \(\hbar\Omega(\bar n+\tfrac12)=30.8\) meV, which alone would give a factor of about 2.0. The positive third cumulant opposes this increase, since it lowers the weight in the far low-energy tail, and \(\Delta E\) lies about 2.8 standard deviations below the mean.

## 12. What the model leaves out

**Unequal frequencies.** Among the effects that apply to the neutral centre at zero field, this is the largest sized here. Softening the final mode by 10%, with \(\Delta Q\), \(\Delta E\) and \(W\) fixed, multiplies the 300 K rate by 7.4. A classical estimate shows the cause. The final curve at \(Q_i\) drops from 1.72 to \(0.81\times1.72=1.39\) eV. The crossing moves to \(x\simeq0.62\ \mathrm{amu}^{1/2}\,\text{Å}\), and its height falls from 0.1235 to about 0.0747 eV. The Boltzmann factor alone then rises by about \(e^{0.0488/0.0259}\simeq6.6\). The change comes mainly from the smaller relaxation energy rather than from the inequality itself: softening both modes by 10% multiplies the rate by about 9.9, and softening the initial mode alone by about 1.7. A 10% error in the final frequency can thus change \(C\) several-fold, and the example's value is only illustrative until both curves are known accurately.

**Broadening.** Replacing the window by a Gaussian of standard deviation 20 meV changes the equal-frequency rate by 3%.

**Carrier energy.** An electron with kinetic energy \(\epsilon\) releases \(\Delta E+\epsilon\). Here \(\Delta E<\lambda\), so the extra energy lowers the barrier (18) and moves the crossing away from \(Q_f\), which strengthens the coupling. With \(W\) unchanged, and (2) interpolated to non-integer \(p\), the Maxwell average raises \(C\) by a factor of 1.56.

**Higher orders in the coupling.** Near the crossing, motion at speed \(\dot Q\) makes the energy difference grow as \(A\dot Qt\), where \(A=2\lambda/\Delta Q\) by (10). The first-order amplitude for one passage has modulus

\[
\frac{|v|}{\hbar}\left|\int_{-\infty}^{\infty}e^{iA\dot Qt^2/2\hbar}\,dt\right|
=\frac{|v|}{\hbar}\sqrt{\frac{2\pi\hbar}{A\dot Q}},
\]

so the transition probability is \(2\pi v^2/(\hbar A\dot Q)\). Averaged over the thermal flux of passages, \(1/\dot Q\) becomes \(\sqrt{\pi/2kT}\), and the probability is 0.08. This is well below one, so the lowest-order rate is a reasonable starting point for a carrier confined to this volume. The estimate does not give the size or sign of the correction: repeated passages can return the carrier to the band, while the lowering of the barrier by the coupling can raise the rate.

**Charge.** An attractive centre of charge \(+1\) would raise the electron density at the defect. The standard Coulomb scattering factor, used here without derivation, gives an average enhancement of 8.6 for a relative permittivity of 10. It does not apply to the neutral centre of the example.

**Degeneracy and re-emission.** Let \(N_c\) be the effective density of band states. At an electron density of \(10^{16}\ \mathrm{cm^{-3}}\) and 300 K, the first quantum-statistical correction to the relation \(e^{\mu/kT}=n/N_c\), with the chemical potential \(\mu\) measured from the band edge, is a relative change of \(n/(2^{3/2}N_c)\), or 0.1%. In equilibrium, emission balances capture, and the ratio of filled to empty traps is \((n/N_c)e^{\Delta E/kT}\) when their degeneracies are equal. The emission rate of a filled trap, divided by the capture rate \(Cn\) of an empty one, is the inverse of this ratio. At 500 K and the same density it is \(7\times10^{-6}\).

## 13. The example beside a real device

Gallium oxide has an electron mass near \(0.28\,m_e\) and electron traps roughly 0.8 eV below the conduction band, so these two inputs are realistic. The values of \(W\) and \(\Delta Q\) are assumed. Cross-sections inferred from thermal emission in this material are often of order \(10^{-15}\ \mathrm{cm^2}\) or more, a rough figure. Such values are apparent cross-sections, extrapolated to infinite temperature. The same extrapolation of the example between 300 and 420 K gives about \(2\times10^{-17}\ \mathrm{cm^2}\) and an apparent depth of 0.87 eV. This is still well below the measured figures, so the example should not be assigned to a known trap. The trap density is likewise a choice.

Real devices break the assumption of zero field. Depletion regions in power devices reach fields of order 1 MV/cm, in gallium oxide several MV/cm, and electrons can then tunnel to the defect from below the local band edge. The natural scale is the field \(F_0\) at which \(\hbar^2e^2F_0^2/2m=(kT)^3\), which is 0.11 MV/cm at 300 K.

The change in \(C\) can be estimated. With \(\beta=1/kT\), let the rate vary with electron energy as \(e^{a\epsilon}\). The Maxwell average is then \((1-akT)^{-3/2}\), and the factor 1.56 gives \(akT\simeq0.26\). Refer \(C\) to the classical electron density fixed by the local band edge and the Fermi level, so that the field changes the rate but not this density. The capture rate is then proportional to the diagonal element, at the defect, of \(e^{-\beta'H_e}\), where \(\beta'=\beta-a\) and \(H_e=p_x^2/2m+eFx\) along the field. In this direction the element between \(x\) and \(y\) is

\[
K\propto\beta'^{-1/2}\exp\!\left[-\frac{m(x-y)^2}{2\hbar^2\beta'}-\frac{\beta'eF(x+y)}{2}
+\frac{\beta'^3\hbar^2e^2F^2}{24m}\right].
\]

Substitution verifies that it satisfies \(\partial K/\partial\beta'=(\hbar^2/2m)\,\partial^2K/\partial x^2-eFx\,K\). At \(x=y=0\) the field contributes the factor

\[
\exp\!\left[\frac{(1-akT)^3}{12}\left(\frac{F}{F_0}\right)^2\right].
\]

This is about 1.03 at 0.1 MV/cm and about 15 at 1 MV/cm. The second figure is too high, because the rate falls faster than \(e^{a\epsilon}\) below the band edge; with the energy dependence of (1) and the local density of states in a uniform field it is about 9.5. It also assumes that electrons near the defect are in local equilibrium, which a depletion region need not satisfy. At 300 K and under the stated parameters, this tunnelling correction is therefore small for fields below roughly 0.1 MV/cm. The thermal average over carrier energy also requires electrons close to the lattice temperature. Their heating by the field is not included here and can restrict the usable range to lower fields.

## Numbers as computed

```
Inputs (rough, Ga2O3 deep-acceptor regime)
phonon energy: 40 meV
energy released: 0.8 eV
phonons emitted p: 20
shift dQ: 3 amu^1/2 A
W at Q0 = Q_f: 0.005 eV/(amu^1/2 A)
volume V: 1.5 nm^3
configurations g: 1
electron mass: 0.28 m_e
relative permittivity: 10
trap density: 1e+16 cm^-3
carrier density: 1e+16 cm^-3
Tests
overlap slope, finite difference: -0.00362
overlap slope, W/gap: -0.00362
full evolution / golden rule: 0.9983
largest error of crossing identity: 1.665e-15 amu^1/2 A
thermal sum, quadrature: 0.003506 amu A^2
thermal sum, closed form: 0.003506 amu A^2
ln(quantum/classical) at 8 meV: 0.02114
ln(quantum/classical) at 4 meV: 0.005303
power of V in W^2: -1.027
Example
Huang-Rhys factor S: 43.06
relaxation energy: 1.722 eV
level below band edge at Q_f: 2.522 eV
level above band edge at Q_i: 0.9224 eV
crossing Qc - Q_i: 0.8033 amu^1/2 A
classical barrier: 0.1235 eV
coupling at crossing: 10.98 meV
W recomputed at midpoint: 0.01576 eV/(amu^1/2 A)
coupling from midpoint: 10.98 meV
rate factor if old W kept at midpoint: 0.1006
phonon number at 300 K: 0.2704
F_p at 300 K: 0.0007265
C in the limit 0 K: 1.698e-12 cm^3/s
C at 200 K: 8.999e-12 cm^3/s
C at 300 K: 3.137e-11 cm^3/s
C at 400 K: 6.884e-11 cm^3/s
C at 500 K: 1.14e-10 cm^3/s
classical C at 300 K: 1.944e-11 cm^3/s
quantum/classical at 300 K: 1.613
apparent activation energy at 300 K: 0.07642 eV
mean thermal speed at 300 K: 2.034e+07 cm/s
cross-section at 300 K: 1.543e-18 cm^2
capture lifetime at 300 K: 3.188 us
Neglected effects (300 K unless stated)
factor from carrier kinetic energy: 1.556
factor from broadening of 20 meV: 1.031
factor from 10% softer final mode: 7.352
one-passage transition probability: 0.07958
factor if centre had charge +1: 8.626
degeneracy correction n/(2^1.5 Nc): 0.0009509
re-emission/capture at 500 K: 6.909e-06
field where tunnelling energy = kT: 0.1127 MV/cm
```
